# Polarized absorption of a strain-split acceptor into a spin-1/2 level: a numerical check

```python
# Result under test: a J=3/2 acceptor level split by axial strain along n absorbs
# into an odd-parity spin-1/2 level with strengths (parallel, perpendicular) to n
#   doublet J.n = +-3/2 : (0, 3)      doublet J.n = +-1/2 : (4, 1)
# in units of |A|^2/12, A = <1/2,1/2|D_-|3/2,3/2>, D = dipole, D_- = Dx - i Dy.
# Microscopic model: ground = s envelope x band spin 3/2 (4 states),
# excited = p envelope (px,py,pz) x band spin 3/2 (12 states), F = L + J.
# The dipole acts on the envelope only: <p_i| r_k |s> = delta_ik.
# Energies are hole energies in meV.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

# ---------- operators ----------
m_values = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.zeros((4, 4), complex)
for k in range(3):
    m = m_values[k + 1]
    J_plus[k, k + 1] = np.sqrt(15 / 4 - m * (m + 1))
J_minus = J_plus.conj().T
J = [(J_plus + J_minus) / 2, (J_plus - J_minus) / 2j, np.diag(m_values).astype(complex)]
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
L = [-1j * levi[k] for k in range(3)]
I3, I4 = np.eye(3), np.eye(4)
F = [np.kron(L[k], I4) + np.kron(I3, J[k]) for k in range(3)]
F_squared = sum(f @ f for f in F)
assert np.allclose(F[0] @ F[1] - F[1] @ F[0], 1j * F[2])
dipole = [np.kron(I3[:, [k]], I4) for k in range(3)]       # 12 x 4 blocks

f_eigenvalues, f_vectors = np.linalg.eigh(F_squared)


def level_basis(f):
    return f_vectors[:, np.abs(f_eigenvalues - f * (f + 1)) < 1e-8]


def projector(vectors):
    return vectors @ vectors.conj().T


P_half, P_three, P_five = [projector(level_basis(f)) for f in (0.5, 1.5, 2.5)]


def along(vector, operators):
    return sum(vector[k] * operators[k] for k in range(3))


def doublets(axis):
    """Projectors on J.n = +-3/2 and J.n = +-1/2."""
    jn = along(axis, J)
    p32 = (jn @ jn - I4 / 4) / 2
    return p32, I4 - p32


def strength(p_initial, p_final, polarization, operators=dipole):
    """Sum over final states, average over the two initial states."""
    d = along(polarization, operators)
    return np.trace(p_final @ d @ p_initial @ d.conj().T).real / 2


def frame(axis):
    """Two unit vectors perpendicular to the axis."""
    trial = np.array([1.0, 0, 0]) if abs(axis[0]) < 0.8 else np.array([0, 1.0, 0])
    u = np.cross(axis, trial)
    u /= np.linalg.norm(u)
    return u, np.cross(axis, u)


def strength_table(axis, p_final, operators=dipole):
    u, v = frame(axis)
    rows = []
    for p in doublets(axis):
        s_u, s_v = strength(p, p_final, u, operators), strength(p, p_final, v, operators)
        assert abs(s_u - s_v) < 1e-10          # perpendicular plane is isotropic
        rows.append([strength(p, p_final, axis, operators), s_u])
    return np.array(rows)


# ---------- matrix elements against the commutator results ----------
basis_half = level_basis(0.5)
w, c = np.linalg.eigh(basis_half.conj().T @ F[2] @ basis_half)
final_up = basis_half @ c[:, 1]
final_down = (F[0] - 1j * F[1]) @ final_up
assert abs(np.linalg.norm(final_down) - 1) < 1e-10
D_minus = dipole[0] - 1j * dipole[1]
A = final_up.conj() @ D_minus @ I4[:, 0]
ratio_minus = (final_down.conj() @ D_minus @ I4[:, 1]) / A
ratio_z = (final_up.conj() @ dipole[2] @ I4[:, 1]) / A
assert abs(ratio_minus - 1 / np.sqrt(3)) < 1e-10
assert abs(ratio_z + 1 / np.sqrt(3)) < 1e-10
unit = abs(A) ** 2 / 12

# ---------- polarization rule, several axes and a second vector operator ----------
z_axis = np.array([0, 0, 1.0])
diagonal = np.ones(3) / np.sqrt(3)
oblique = np.array([0.36, 0.48, 0.8])
expected = np.array([[0, 3], [4, 1]])
table = strength_table(z_axis, P_half) / unit
for axis in (z_axis, diagonal, oblique):
    assert np.allclose(strength_table(axis, P_half) / unit, expected, atol=1e-9)
r_dot_J = sum(np.kron(I3[:, [k]], J[k]) for k in range(3))
spin_dipole = [dipole[k] + 0.2 * (np.kron(I3, J[k]) @ r_dot_J + r_dot_J @ J[k])
               for k in range(3)]
other = strength_table(z_axis, P_half, spin_dipole)
assert other[1, 1] > 1e-3 and abs(other[0, 0]) < 1e-10
assert np.allclose(other / other[1, 1], expected, atol=1e-9)

# ---------- tilt of the polarization ----------
tilt_deg = 3.0
for theta in (np.radians(tilt_deg), 0.7):
    e = np.array([np.sin(theta), 0, np.cos(theta)])
    s32, s12 = [strength(p, P_half, e) / unit for p in doublets(z_axis)]
    assert abs(s32 - 3 * np.sin(theta) ** 2) < 1e-9
    assert abs(s12 - 4 * np.cos(theta) ** 2 - np.sin(theta) ** 2) < 1e-9

# ---------- the other cubic doublet, Gamma7-, from F = 5/2 ----------
basis_five = level_basis(2.5)
cubic = sum(np.linalg.matrix_power(f, 4) for f in F)
w, c = np.linalg.eigh(basis_five.conj().T @ cubic @ basis_five)
pair = c[:, :2] if w[2] - w[1] > 1e-6 else c[:, 4:]
pair_energy = w[:2] if w[2] - w[1] > 1e-6 else w[4:]
assert abs(pair_energy[1] - pair_energy[0]) < 1e-8
P_gamma7 = projector(basis_five @ pair)
g7_001 = strength_table(z_axis, P_gamma7)
g7_111 = strength_table(diagonal, P_gamma7)
g7_001 = g7_001 / g7_001[0, 1]
g7_111 = g7_111 / g7_111[1, 1]
assert np.allclose(g7_001, expected[::-1], atol=1e-8)
assert np.allclose(g7_111, expected, atol=1e-8)

# ---------- stress along [110]: purity needs equal splittings per stress for [001] and [111] ----------
axis_110 = np.array([1, 1, 0]) / np.sqrt(2)


def leak_110(anisotropy):
    """Parallel strength of the 3/2-like doublet over that of the 1/2-like one."""
    h = (J[0] @ J[0] + J[1] @ J[1]) / 2 - 1.25 * I4
    h = h + anisotropy * (J[0] @ J[1] + J[1] @ J[0]) / 2
    vec = np.linalg.eigh(h)[1]
    return (strength(projector(vec[:, 2:]), P_half, axis_110)
            / strength(projector(vec[:, :2]), P_half, axis_110))


anisotropy = 1.5
leak = leak_110(anisotropy)
assert abs(leak_110(1.0)) < 1e-10 and leak > 1e-4

# ---------- worked example: illustrative values, well-separated final level ----------
# The 3 and 7 meV gaps are assumed, not those of Si. A shallow acceptor in Si has other
# odd levels a few tenths of a meV from the final level, comparable with the strain
# energy, so the isolated two-line pattern and the ratios below would not hold there.
stress_MPa = -10.0
c11_GPa, c12_GPa = 165.0, 65.0
b_eV = 1.5
photon_meV = 40.0
temperature_K = 4.0
width_meV = 0.1
gap_five, gap_three, gap_ground = 3.0, 7.0, 30.0
stiffness = np.full((3, 3), c12_GPa) + (c11_GPa - c12_GPa) * np.eye(3)
strain = np.linalg.solve(stiffness, [0, 0, stress_MPa * 1e-3])
strain_difference = strain[2] - strain[0]
assert np.isclose(strain_difference, stress_MPa * 1e-3 / (c11_GPa - c12_GPa))
quadrupole = J[2] @ J[2] - 1.25 * I4
half_split = -b_eV * 1e3 * strain_difference
H_ground = half_split * quadrupole
E32, E12 = H_ground[0, 0].real, H_ground[1, 1].real
splitting = E32 - E12
assert np.isclose(splitting, 2 * b_eV * 1e3 * abs(strain_difference)) and E12 < E32
Q_excited = np.kron(I3, quadrupole)
assert np.allclose(P_half @ Q_excited @ P_half, 0, atol=1e-10)  # no first-order shift

kT = const.k * temperature_K / const.e * 1e3
weights = np.exp(-np.array([E32, E12]) / kT)
p32, p12 = weights / weights.sum()
rho = expm(-H_ground / kT)
rho /= np.trace(rho)


def thermal_absorption(density, k):
    return np.trace(P_half @ dipole[k] @ density @ dipole[k].conj().T).real


dichroism = 4 * p12 / (3 * p32 + p12)
assert np.isclose(thermal_absorption(rho, 2) / thermal_absorption(rho, 0), dichroism)
assert np.isclose(thermal_absorption(I4 / 4, 2), thermal_absorption(I4 / 4, 0))
line32, line12 = photon_meV - E32, photon_meV - E12


def wavelength_um(energy_meV):
    return const.h * const.c / (energy_meV * 1e-3 * const.e) * 1e6


# ---------- neglected effects ----------
def mixed_level(half):
    """Top doublet of the p-like levels when strain mixes them."""
    h = -gap_five * P_five - gap_three * P_three + half * Q_excited
    energy, vec = np.linalg.eigh(h)
    tab = strength_table(z_axis, projector(vec[:, -2:]))
    assert abs(tab[0, 0]) < 1e-10            # 3/2 doublet stays dark for parallel
    return tab[1, 0] / tab[1, 1], energy[-1]


mixed_ratio, mixed_shift = mixed_level(half_split)
dev_a = mixed_level(half_split / 10)[0] - 4
dev_b = mixed_level(half_split / 20)[0] - 4
assert abs(dev_a / dev_b - 2) < 0.05         # correction is linear in weak strain
ground_mixing = abs(half_split) / gap_ground
tail = 1 / (1 + (2 * splitting / width_meV) ** 2)    # Lorentzian line
seen32 = 4 * p12 * tail / (3 * p32 + p12 * tail)
seen12 = 4 * p12 / (p12 + 3 * p32 * tail)
t = np.radians(tilt_deg)
e_par, e_perp = np.array([np.sin(t), 0, np.cos(t)]), np.array([np.cos(t), 0, -np.sin(t)])
tilt32, tilt12 = [strength(p, P_half, e_par) / strength(p, P_half, e_perp)
                  for p in doublets(z_axis)]


def show(label, value, unit_name="", digits=4):
    value = 0.0 if abs(value) < 1e-10 else value
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


print("Strengths in units of |A|^2/12, final level Gamma6-")
show("3/2 doublet, parallel", table[0, 0])
show("3/2 doublet, perpendicular", table[0, 1])
show("1/2 doublet, parallel", table[1, 0])
show("1/2 doublet, perpendicular", table[1, 1])
show("<-1/2|D_-|1/2>/A", ratio_minus.real)
show("<1/2|D_z|1/2>/A", ratio_z.real)
print("Final level Gamma7-, relative (parallel, perpendicular)")
for name, tab in (("[001]", g7_001), ("[111]", g7_111)):
    for row, who in zip(tab, ("3/2", "1/2")):
        print(f"{name} {who} doublet: {abs(row[0]):.3f}, {abs(row[1]):.3f}")
print("Example inputs (illustrative)")
show("stress along [001]", stress_MPa, "MPa")
show("c11", c11_GPa, "GPa")
show("c12", c12_GPa, "GPa")
show("|b'|", b_eV, "eV")
show("unstrained transition", photon_meV, "meV")
show("temperature", temperature_K, "K")
show("linewidth (FWHM)", width_meV, "meV")
show("F=5/2 level below final level by", gap_five, "meV")
show("F=3/2 level below final level by", gap_three, "meV")
show("next even level above ground by", gap_ground, "meV")
print("Example results")
show("strain difference zz-xx", strain_difference)
show("3/2 doublet energy", E32, "meV")
show("1/2 doublet energy", E12, "meV")
show("splitting", splitting, "meV")
show("kT", kT, "meV")
show("population of 3/2 doublet", p32, "", 3)
show("population of 1/2 doublet", p12, "", 3)
show("line from 3/2 doublet", line32, "meV")
show("line from 3/2 doublet", wavelength_um(line32), "um")
show("line from 1/2 doublet", line12, "meV")
show("line from 1/2 doublet", wavelength_um(line12), "um")
show("total parallel/perpendicular, both lines", dichroism, "", 3)
print("Neglected effects")
show("1/2 doublet ratio with final-level mixing", mixed_ratio, "", 3)
show("second-order shift of final level", mixed_shift, "meV", 2)
show("ground-level mixing amplitude, estimate", ground_mixing, "", 2)
show("Lorentzian tail at the other line", tail, "", 2)
show("overlap: par/perp seen at 3/2 line", seen32, "", 2)
show("overlap: par/perp seen at 1/2 line", seen12, "", 3)
show("polarizer error", tilt_deg, "degrees")
show("tilt: par/perp of 3/2 doublet", tilt32, "", 2)
show("tilt: par/perp of 1/2 doublet", tilt12, "", 3)
show("[110] stress, shear anisotropy factor", anisotropy)
show("[110] parallel strength, 3/2-like over 1/2-like", leak, "", 2)
print("checks complete")
```

Output:

```
Strengths in units of |A|^2/12, final level Gamma6-
3/2 doublet, parallel: 0
3/2 doublet, perpendicular: 3
1/2 doublet, parallel: 4
1/2 doublet, perpendicular: 1
<-1/2|D_-|1/2>/A: 0.5774
<1/2|D_z|1/2>/A: -0.5774
Final level Gamma7-, relative (parallel, perpendicular)
[001] 3/2 doublet: 4.000, 1.000
[001] 1/2 doublet: 0.000, 3.000
[111] 3/2 doublet: 0.000, 3.000
[111] 1/2 doublet: 4.000, 1.000
Example inputs (illustrative)
stress along [001]: -10 MPa
c11: 165 GPa
c12: 65 GPa
|b'|: 1.5 eV
unstrained transition: 40 meV
temperature: 4 K
linewidth (FWHM): 0.1 meV
F=5/2 level below final level by: 3 meV
F=3/2 level below final level by: 7 meV
next even level above ground by: 30 meV
Example results
strain difference zz-xx: -0.0001
3/2 doublet energy: 0.15 meV
1/2 doublet energy: -0.15 meV
splitting: 0.3 meV
kT: 0.3447 meV
population of 3/2 doublet: 0.295
population of 1/2 doublet: 0.705
line from 3/2 doublet: 39.85 meV
line from 3/2 doublet: 31.11 um
line from 1/2 doublet: 40.15 meV
line from 1/2 doublet: 30.88 um
total parallel/perpendicular, both lines: 1.77
Neglected effects
1/2 doublet ratio with final-level mixing: 3.74
second-order shift of final level: 0.004 meV
ground-level mixing amplitude, estimate: 0.005
Lorentzian tail at the other line: 0.027
overlap: par/perp seen at 3/2 line: 0.084
overlap: par/perp seen at 1/2 line: 3.87
polarizer error: 3 degrees
tilt: par/perp of 3/2 doublet: 0.0027
tilt: par/perp of 1/2 doublet: 3.96
[110] stress, shear anisotropy factor: 1.5
[110] parallel strength, 3/2-like over 1/2-like: 0.0061
checks complete
```
